\section*{Maximum Continuous-Wave Heat-Sink Temperature of a Quantum Cascade Laser}

\section{Problem}

The threshold current of a quantum cascade laser rises with the temperature $T$ of its active region as
\begin{equation}
I_{\mathrm{th}}(T)=I_0\,e^{T/T_0},\qquad I_0=0.1\ \mathrm{A},\quad T_0=150\ \mathrm{K}.
\label{eq:threshold}
\end{equation}
The laser is driven by a continuous current at a bias $V=10$ V. Heat flows from the active region to a heat sink at temperature $T_s$ through a thermal resistance $R=10$ K/W. What is the highest $T_s$ at which the laser can operate continuously, if the optical output is neglected in the heat balance?

The temperature in Eq.~\eqref{eq:threshold} is an absolute temperature, and it is that of the active region, not of the sink. The model has these assumptions: the state is steady, the active region has one temperature, and $V$, $R$, $I_0$ and $T_0$ are constants. All the electrical power $VI$ then becomes heat, and
\begin{equation}
T=T_s+RVI .
\label{eq:balance}
\end{equation}
Lasing requires $I\ge I_{\mathrm{th}}(T)$ at this raised temperature. More current helps to reach threshold, but it also heats the laser and so raises the threshold. The question is how warm the sink may be before the second effect defeats the first at every current.

\section{First estimate by scaling}

The constants $R$, $V$ and $I_0$ enter through one temperature,
\begin{equation}
a=RVI_0=10\times10\times0.1\ \mathrm{K}=10\ \mathrm{K}.
\end{equation}
To see this, consider a laser held just at threshold, $I=I_{\mathrm{th}}(T)$. Equation~\eqref{eq:balance} becomes
\begin{equation}
T_s=T-a\,e^{T/T_0}.
\label{eq:threshold-line}
\end{equation}
Now measure the active temperature from the point where the heating $a e^{T/T_0}$ equals $T_0$, by writing $T=T_0[\ln(T_0/a)+u]$. Then $a e^{T/T_0}=a\,(T_0/a)\,e^{u}=T_0e^u$, and
\begin{equation}
T_s=T_0\left[\ln\frac{T_0}{a}+u-e^{u}\right].
\label{eq:scaled}
\end{equation}
The device constants have left the $u$-dependent part. The largest sink temperature must therefore have the form
\begin{equation}
T_{\max}=T_0\left[\ln\frac{T_0}{a}+C\right],
\label{eq:scaling}
\end{equation}
where $C$ is a pure number, the same for every laser described by this model.

An estimate of $C$ follows from a simple criterion. The threshold changes by a factor $e$ when the temperature changes by $T_0$, so heating should become fatal when it is about $T_0$. If the heating is evaluated with the threshold current at the sink temperature, the criterion reads
\begin{equation}
RV\,I_{\mathrm{th}}(T_s)=a\,e^{T_s/T_0}\approx T_0
\quad\Longrightarrow\quad
T_s\approx T_0\ln\frac{T_0}{a},
\label{eq:estimate}
\end{equation}
which is $C\approx0$. With $\ln 15=2.708$, the estimate is $150\times2.708\ \mathrm{K}\approx406$ K. An error of order one in $C$ shifts this by an amount of order $T_0$, so the estimate fixes the dependence on $a$ but not the value itself.

\section{Exact solution}

\subsection{The limit}

Insert Eq.~\eqref{eq:balance} into the lasing condition:
\begin{equation}
I\ge I_0\exp\!\left(\frac{T_s+RVI}{T_0}\right).
\end{equation}
Both sides are positive and the logarithm is an increasing function, so the inequality survives division by $I_0$ and taking the logarithm. Multiplying by $T_0>0$ and moving the heating to the other side gives
\begin{equation}
T_s\le F(I),\qquad F(I)=T_0\ln\frac{I}{I_0}-RVI .
\label{eq:F}
\end{equation}
$F(I)$ is the warmest sink at which the current $I$ can lase. The best choice of current maximizes it. The derivatives are
\begin{equation}
F'(I)=\frac{T_0}{I}-RV,\qquad F''(I)=-\frac{T_0}{I^2}<0 .
\end{equation}
Since $F$ is concave for all $I>0$, its one stationary point is the global maximum:
\begin{equation}
I^*=\frac{T_0}{RV}=\frac{150}{10\times10}\ \mathrm{A}=1.5\ \mathrm{A}.
\end{equation}
At this current $RVI^*=T_0$ and $I^*/I_0=T_0/(RVI_0)=T_0/a$. Hence
\begin{equation}
\boxed{T_{\max}=F(I^*)=T_0\left[\ln\frac{T_0}{RVI_0}-1\right]}
\label{eq:result}
\end{equation}
and numerically
\begin{equation}
T_{\max}=150\,(2.7081-1)\ \mathrm{K}\approx256\ \mathrm{K}\quad(-17\,^\circ\mathrm{C}).
\end{equation}
The active region is then hotter than the sink by $T_0$, at $256+150=406$ K, and the electrical power is $10\times1.5=15$ W. A direct search, which scans currents from 0.001 to 10 A for lasing and bisects on the sink temperature, gives 256.21 K, as does Eq.~\eqref{eq:result}.

The result is a positive absolute temperature only if $\ln(T_0/a)>1$, that is, $a<T_0/e$. Otherwise the model allows no continuous operation at any sink temperature.

\subsection{The current window below the limit}

For $T_s<T_{\max}$ the laser operates between two currents, at which Eq.~\eqref{eq:F} is an equality. Let $y=RVI/T_0$ be the heating in units of $T_0$. Multiplying $I=I_0e^{T_s/T_0}e^{y}$ by $RV/T_0$ gives
\begin{equation}
y\,e^{-y}=z,\qquad z=\frac{a}{T_0}\,e^{T_s/T_0}.
\label{eq:window}
\end{equation}
The derivative of $ye^{-y}$ is $(1-y)e^{-y}$, so this function rises from zero to $1/e$ at $y=1$ and then falls. There are two solutions for $z<1/e$, one for $z=1/e$ and none above. The condition $z=1/e$ reproduces Eq.~\eqref{eq:result}.

The Lambert function $W$ is defined by $W(x)e^{W(x)}=x$. Writing Eq.~\eqref{eq:window} as $(-y)e^{-y}=-z$ identifies $-y=W(-z)$, so
\begin{equation}
I=-\frac{T_0}{RV}\,W(-z).
\end{equation}
The branch $W_0\ge-1$ gives the lower edge, with $y\le1$, and the branch $W_{-1}\le-1$ gives the upper edge.

At $T_s=240$ K, $z=e^{1.6}/15=0.3302$, which is below $1/e=0.3679$. The edges are 0.906 A and 2.309 A, with active temperatures of 330.6 K and 470.9 K. The lower edge is the continuous-wave threshold. At the upper edge the laser goes out because of its own heat.

Close to the limit the window can be found without $W$. Let $T_s=T_{\max}-\delta$ and $y=1+\varepsilon$. The logarithm of Eq.~\eqref{eq:window} is $\ln y-y=\ln z=-1-\delta/T_0$, so
\begin{equation}
\varepsilon-\ln(1+\varepsilon)=\frac{\varepsilon^2}{2}-\frac{\varepsilon^3}{3}+\dots=\frac{\delta}{T_0}.
\end{equation}
The leading solution is $\varepsilon=\pm s_0$ with $s_0=\sqrt{2\delta/T_0}$. Trying $\varepsilon=\pm s_0+cs_0^2$, the terms of third order are $\pm(c-\tfrac13)s_0^3$, which vanish for $c=\tfrac13$. Therefore
\begin{equation}
I\simeq I^*\left(1\pm s_0+\tfrac13 s_0^2\right).
\label{eq:near}
\end{equation}
The window closes as the square root of the distance to the limit. At 240 K, $\delta=16.2$ K and $s_0=0.465$, and Eq.~\eqref{eq:near} gives 0.91 A and 2.31 A, within 0.01 A of the full solution.

\subsection{Why neglecting the light does not change the limit}

Let the laser emit the power $P=s\,[I-I_{\mathrm{th}}(T)]$ above threshold, with a constant slope $s$ in W/A. This power leaves the device, so $T=T_s+R(VI-P)$. Splitting $VI=VI_{\mathrm{th}}+V(I-I_{\mathrm{th}})$ gives
\begin{equation}
T_s=\bigl[T-RVI_{\mathrm{th}}(T)\bigr]-R(V-s)\bigl[I-I_{\mathrm{th}}(T)\bigr].
\label{eq:light}
\end{equation}
The first bracket is $F(I_{\mathrm{th}}(T))$, because $T=T_0\ln(I_{\mathrm{th}}/I_0)$, and so it cannot exceed $T_{\max}$. The second term is not positive if $s<V$. Thus no lasing state exists above $T_{\max}$, with or without the cooling by light. At $T_{\max}$ itself the laser is just at threshold and emits no laser light.

The condition $s<V$ can be checked for typical numbers. An electron emits at most one photon in each stage. With 30 stages and a wavelength of 4.6 $\mu$m, the photon energy is 0.270 eV and the slope is at most 8.09 W/A, below the 10 W/A supplied electrically. A scan of the lasing states for $s=2$ W/A, over active temperatures from 300 to 500 K and currents from 0.5 to 3 A, finds a highest sink temperature of 256.0 K. Its current step of 0.0025 A can cost up to $R(V-s)\times0.0025\ \mathrm{A}=0.2$ K, which covers the difference from 256.2 K.

\section{Comparison of the two}

The estimate has the form of the exact result, with $C=0$ in place of $C=-1$. It is too high by $T_0=150$ K, or 59\% of the exact value. Its dependence on $R$, $V$ and $I_0$ is nevertheless right. In both expressions, multiplying any one of them by $q$, with the others and $T_0$ held fixed, lowers the limit by $T_0\ln q$. For a thermal resistance 10\% larger, the loss is 14.3 K.

The missing constant comes from feedback. The estimate computed the heat from the threshold current of a laser as cold as its sink. At the true limit the active region is hotter by $T_0$, and the threshold is larger by a factor $e$. The criterion ``heating equals $T_0$'' is correct if the heating is evaluated at the active temperature. This is why the 406 K of the estimate reappears as the active temperature at the limit: the estimate found the right temperature and assigned it to the wrong end of the thermal path.

The same feedback explains the maximum. Along the threshold line, Eq.~\eqref{eq:threshold-line}, a rise $dT$ of the active temperature requires extra current, whose heat raises the temperature by
\begin{equation}
RV\,\frac{dI_{\mathrm{th}}}{dT}\,dT=\frac{RVI_{\mathrm{th}}}{T_0}\,dT .
\end{equation}
While the factor $RVI_{\mathrm{th}}/T_0$ is below one, a warmer sink can be met with more current. When it reaches one, the added heat consumes the whole gain.

\section{Reading the result for a real device}

\subsection{Pulsed and continuous operation}

In pulses too short and too rare to heat it, the laser has a threshold of $I_r=I_{\mathrm{th}}(300\ \mathrm{K})=0.1\,e^{2}=0.739$ A at a 300 K sink. In continuous operation at 1.5 A the active region would reach $300+150=450$ K, where the threshold is 2.01 A. The laser stays dark, and since 300 K exceeds $T_{\max}$, no other current helps.

It is useful to replace $I_0$, an extrapolation to absolute zero, by the measurable $I_r$. With $I_0=I_re^{-300\,\mathrm{K}/T_0}$, Eq.~\eqref{eq:result} becomes
\begin{equation}
T_{\max}=300\ \mathrm{K}+T_0\left[\ln\frac{T_0}{RVI_r}-1\right].
\end{equation}
Continuous operation at 300 K therefore requires $RVI_r\le T_0/e=55$ K, while the present laser has 73.9 K. If $V$, $I_r$ and $T_0$ are kept, the thermal resistance must fall to
\begin{equation}
R=\frac{T_0}{VI_0}\,e^{-1-300\,\mathrm{K}/T_0}=150\,e^{-3}\ \mathrm{K/W}=7.47\ \mathrm{K/W}.
\end{equation}

\subsection{Can the device carry the current?}

If the current is limited to $I_c<I^*$, the limit is $F(I_c)$, because $F$ rises up to $I^*$. For $I_c=1.2$ A it is $150\ln12-120=252.7$ K. A current 20\% below the optimum costs only 3.5 K, since the maximum is flat.

One ceiling is set by resonant tunnelling into the upper laser level. Let $n_g$ and $n_u$ be the electron sheet densities in the injector ground state and the upper level, with $n_g+n_u=n_s$. Let $w$ be the tunnelling rate in either direction and $\tau$ the upper-level lifetime without stimulated emission. Stimulated emission is negligible at threshold, which is the case at the limit and at both window edges; above threshold it would shorten the lifetime and raise the ceiling. In the steady state at threshold
\begin{equation}
w(n_g-n_u)=\frac{n_u}{\tau}
\quad\Longrightarrow\quad
n_g=n_u\left(1+\frac{1}{w\tau}\right),
\end{equation}
so that $n_s=n_u[2+1/(w\tau)]$ and
\begin{equation}
J=\frac{e\,n_u}{\tau}=\frac{e\,n_s}{2\tau+1/w}\;\longrightarrow\;\frac{e\,n_s}{2\tau}\qquad(w\tau\gg1).
\end{equation}
Here $e$ is the elementary charge. For the rough values $n_s=10^{11}$ cm$^{-2}$ and $\tau=1$ ps, the ceiling is 8.0 kA/cm$^2$. A ridge 3 mm long and 8 $\mu$m wide has an area of $2.4\times10^{-4}$ cm$^2$ and can then carry 1.92 A. The required 1.5 A, or 6.25 kA/cm$^2$, lies below this, provided $w\tau$ exceeds about 1.8. The upper window edge of 2.309 A at 240 K does not, so there the ceiling would end the window first. It bounds the threshold current, not the drive current of a lasing device, so for $w\tau\gg1$ lasing ends where $I_{\mathrm{th}}(T)$ reaches 1.92 A, at a drive current of about 2.03 A.

\subsection{Effects left out of the model}

The parameters are in the regime of mid-infrared InGaAs/InAlAs lasers on InP. All device values in this section are rough typical ones. The bias is on the low side: 10 V over 30 stages exceeds the photon energy by only 64 meV per stage, less than $2k_BT$ at 406 K, and a margin of 100 to 150 meV would need 11 to 13 V. The pulsed threshold density, $0.739\ \mathrm{A}/(2.4\times10^{-4}\ \mathrm{cm}^2)\approx3$ kA/cm$^2$ at 300 K, is high compared with good devices, which have roughly 1 to 2 kA/cm$^2$. With the other values unchanged, these densities give $RVI_r$ between 24 and 48 K, below the 55 K that the simple model allows for continuous operation at 300 K. The corrections below reduce this margin strongly. Applied together, with the 10 V bias taken at the pulsed threshold of each device, they lower the limit from 425 to 332 K at 1 kA/cm$^2$, from 364 to 300 K at 1.5 kA/cm$^2$ and from 321 to 278 K at 2 kA/cm$^2$, so the margin is gone in the upper half of the range. With a stage period of 50 nm the core is 1.5 $\mu$m thick and the field is 67 kV/cm, below the roughly 200 kV/cm at which avalanche breakdown is expected in InGaAs. Three assumptions of the model deserve a number.

\begin{itemize}
\item \emph{Constant bias.} With a differential resistance of 2 ohm, $V=10\ \mathrm{V}+2\ \mathrm{ohm}\times(I-0.739\ \mathrm{A})$, which is 11.52 V at 1.5 A. The limit falls from 256.2 to 241.9 K. The size and sign of this shift depend on the current at which the bias equals 10 V: the limit is 248.0 K if that current is 1.0 A and 260.1 K if it is 1.5 A.
\item \emph{Constant thermal resistance.} If the whole heat path is InP with a conductivity varying as $T^{-1.4}$, and $R=10$ K/W holds at 300 K, the heat flow is
\begin{equation}
VI=\frac1R\int_{T_s}^{T}\left(\frac{\theta}{300\ \mathrm{K}}\right)^{-1.4}d\theta .
\end{equation}
The limit becomes 249.5 K. The effective resistance $(T-T_s)/(VI)$ there is 10.13 K/W. In a real device part of $R$ lies in the alloy core, which does not follow this law. If half of $R$ is independent of temperature and lies next to the active region, the InP half is mostly colder than 300 K and the limit rises to 258.8 K instead.
\item \emph{Constant $T_0$.} If $T_0$ drops to 120 K above 350 K, with $I_{\mathrm{th}}$ continuous, the limit is 248.2 K.
\end{itemize}

The three together give 244.4 K, which is higher than for the rising bias alone. The optimum has moved to 0.99 A and an active temperature of 344.1 K. This is below 350 K, so the smaller $T_0$ no longer matters. The heat path, now between 244.4 and 344.1 K, conducts better on average than at 300 K. Its effective resistance is 9.57 K/W, and this recovers part of what the rising bias costs.

For these values, with 10 V taken at 0.739 A and an all-InP heat path, the simple result is thus about 12 K too high, and the rising bias is the largest single correction. Neither statement is general: for the lower-threshold devices above, which run hotter, the combined loss is about 40 to 90 K and the falling conductivity is the largest term. The optimum current is affected far more than the limit, 0.99 A instead of 1.5 A, as expected near a flat maximum. The main computed values are collected in the numerical output that follows.

\section*{Computed results}
\begin{verbatim}
Current prefactor I0: 0.1 A
Characteristic temperature T0: 150 K
Bias V: 10 V
Thermal resistance R: 10 K/W
Product R*V*I0: 10.0 K
ln(T0/(R*V*I0)): 2.7081
Maximum sink temperature, formula: 256.21 K
Maximum sink temperature, formula: -16.9 C
Maximum sink temperature, search: 256.21 K
Active temperature at the limit: 406.21 K
Current at the limit: 1.500 A
Electrical power at the limit: 15.00 W
Cold sink for current window: 240 K
Lambert argument z there: 0.3302 (1/e = 0.3679)
Lower edge of window: 0.906 A
Upper edge of window: 2.309 A
Active temperature, lower edge: 330.6 K
Active temperature, upper edge: 470.9 K
Loss of limit for 10 % larger R: 14.3 K
R needed for a 300 K sink: 7.47 K/W
Limit if current is capped at 1.2 A: 252.7 K
Pulsed threshold at 300 K: 0.739 A
Active temperature, 300 K sink, 1.5 A: 450 K
Threshold at that temperature: 2.01 A
Wavelength (rough typical): 4.6 um
Photon energy: 0.270 eV
Stages: 30; period: 50 nm
Upper bound on slope: 8.09 W/A
Field in the core: 67 kV/cm
Scanned limit with 2 W/A output: 256.0 K
Ridge length: 3 mm; width: 8 um
Ridge area: 2.40e-04 cm2
Sheet density per stage: 1.0e+11 cm^-2
Upper-level lifetime: 1.0 ps
Ceiling current density: 8.01 kA/cm2
Ceiling current: 1.92 A
Current density at the limit: 6.25 kA/cm2
Differential resistance: 2.0 ohm
Bias at 1.5 A with it: 11.52 V
Limit with rising bias: 241.9 K
Conductivity falls as T to the power: -1.4
Limit with variable conductivity: 249.5 K
Effective R, variable conductivity: 10.13 K/W
T0 above 350 K: 120 K
Limit with smaller T0 when hot: 248.2 K
Limit with rising bias and smaller T0: 240.8 K
Limit with all three effects: 244.4 K
Active temperature, all three: 344.1 K
Current at limit, all three: 0.99 A
Effective R, all three: 9.57 K/W
\end{verbatim}
